# Hydroxyl-dependent diffusion of water in silica

**Q:** Water molecules move through silica with a fixed diffusivity, you say, and yet water as a whole is to have a diffusivity that depends on hydroxyl content. Where can a concentration dependence come from, if no molecule's motion depends on concentration?

**A:** From the water that is not moving. A dissolved molecule can open a siloxane bridge,

$$\mathrm{H_2O + Si{-}O{-}Si \rightleftharpoons 2\,SiOH}.$$

Let $C$ be the number density of molecules, $S$ that of hydroxyl groups, and $D_m$ the constant diffusivity of the molecules. Hydroxyls are taken to have no long-range flux. Since two of them hold one water molecule, total water is

$$W = C + \tfrac12 S .$$

A gradient of $W$ drives transport through the part of it that is a gradient of $C$. If that part changes with composition, so does the diffusivity of $W$. We therefore need the equilibrium relation between $C$ and $S$.

**Q:** The hydroxyls are made in pairs. One molecule gives one pair, so the number of pairs should be proportional to $C$, and the mobile share is constant. Your concentration dependence has gone.

**A:** It has, if the two partners never separate. The answer depends on what the hydroxyls do after they form, and counting states shows how.

Let $n$ molecules occupy $M$ interstitial sites, let $h$ molecules have reacted, and let each reaction carry a statistical weight $w$. If the $2h$ hydroxyls are distributed independently over $N$ sites, the weight of a division $(n,h)$ is

$$\Omega=\binom{M}{n}\binom{N}{2h}w^h .$$

Let one more molecule react, so that $n\to n-1$ and $h\to h+1$. The weight is multiplied by

$$\frac{n}{M-n+1}\;\frac{(N-2h)(N-2h-1)}{(2h+2)(2h+1)}\;w .$$

At the most probable division this factor is one. For large numbers in dilute solution, $M-n+1\approx M$, $N-2h\approx N$ and $(2h+2)(2h+1)\approx(2h)^2$, so

$$\frac{(2h)^2}{n}=\frac{N^2w}{M}.$$

Dividing numbers by the volume gives

$$S^2=KC ,$$

where $K$ has the dimension of a concentration.

If each pair stays together, it is a single object on $N$ pair sites, and $\binom{N}{2h}$ is replaced by $\binom{N}{h}$. The same step gives $(n/M)(N/h)w=1$, so the pair density is $P=k_pC$ with constant $k_p$.

I tested both laws by summing over all divisions of 4000 and then 8000 water molecules, with $M=N=10^7$ and $w=10^{-3}$ for independent hydroxyls, $w=2$ for pairs. Between the two totals, $C$ rises as the power 2.0006 of the hydroxyl number in the first case and 1.0002 in the second.

**Q:** But independent hydroxyls must have moved apart, and you declared them immobile.

**A:** They must exchange partners over short distances, by local rearrangement of the network or by repeated reaction with passing molecules. "Immobile" means that this motion carries negligible flux over the length of the concentration profile. Without local mixing the square law is not justified. I take independent hydroxyls first and add pairs afterwards.

**Q:** Then derive the diffusion equation. I don't want the reaction rate to vanish merely because you have assumed equilibrium.

**A:** It cancels before equilibrium is used. In one dimension, with $R$ the net number of molecules reacting per volume and time,

$$\frac{\partial C}{\partial t}=D_m\frac{\partial^2C}{\partial x^2}-R,\qquad
\frac{\partial S}{\partial t}=2R,\qquad
R=k_f\left(C-\frac{S^2}{K}\right).$$

The form of $R$ makes it vanish at equilibrium; the density of siloxane bridges is treated as constant and absorbed in $k_f$. Add half the second equation to the first:

$$\frac{\partial W}{\partial t}=D_m\frac{\partial^2C}{\partial x^2}.$$

This is conservation of water, whatever the rate. Now let the reaction be fast enough that $C=S^2/K$ holds at each point. Then $C$ is a function of $W$, and the chain rule gives

$$\frac{\partial W}{\partial t}=\frac{\partial}{\partial x}\left(D_{\rm eff}\frac{\partial W}{\partial x}\right),\qquad D_{\rm eff}=D_m\frac{dC}{dW}.$$

To find the derivative, use $S$ as the parameter:

$$\frac{dC}{dS}=\frac{2S}{K},\qquad \frac{dW}{dS}=\frac{2S}{K}+\frac12 .$$

Divide the first by the second and multiply numerator and denominator by $2K$:

$$D_{\rm eff}=D_m\frac{2S/K}{2S/K+1/2}=\frac{4D_mS}{K+4S}=\frac{D_m}{1+K/(4S)} .$$

**Q:** Why not simply multiply $D_m$ by the fraction of water that is molecular?

**A:** Because the flux follows the gradient of $C$, so what counts is the molecular share of *added* water, $dC/dW$. The share of all water is

$$\frac{C}{W}=\frac{S^2/K}{S^2/K+S/2}=\frac{2S}{K+2S}.$$

For $S\ll K/4$ this is $2S/K$, half of $dC/dW\approx4S/K$. The factor of two comes from the square law: in this regime $W\approx S/2$, so adding 1% to the total water adds 1% to $S$ but about 2% to $C$.

In the same dilute regime $D_{\rm eff}\approx4D_mS/K$, linear in hydroxyl content. For $S\gg K/4$ the equations leave most of any added water molecular, and $D_{\rm eff}\to D_m$. This is a mathematical limit: with the value of $K$ used for silica below, approaching it would consume a large share of the siloxane bridges, whose density is treated as constant.

If total water is the known quantity, solve $S^2+\tfrac12KS-KW=0$ for its positive root:

$$S=\frac K4\left(\sqrt{1+\frac{16W}{K}}-1\right).$$

Then $K+4S=K\sqrt{1+16W/K}$, and hence

$$D_{\rm eff}=D_m\left(1-\frac{1}{\sqrt{1+16W/K}}\right).$$

**Q:** Put my inseparable pairs back. Real glass might contain both kinds.

**A:** Let $S$ now count unpaired hydroxyls alone. Each pair holds one water molecule, so $W=C+k_pC+S/2$. From $S=\sqrt{KC}$,

$$\frac{dS}{dC}=\frac12\sqrt{\frac KC}=\frac{K}{2S},$$

where the last step uses $\sqrt C=S/\sqrt K$. Therefore

$$\frac{dW}{dC}=1+k_p+\frac{K}{4S},\qquad
D_{\rm eff}=\frac{D_m}{1+k_p+K/(4S)} .$$

With pairs alone the last term is absent and $D_{\rm eff}=D_m/(1+k_p)$ is constant. That is your original objection, and for that model it is right.

**Q:** All this rests on the chain rule. Can the diffusivity be recovered from the kinetics without assuming the formula?

**A:** Yes, from a computed profile. Take a half-space, initially dry, with fixed surface concentration. Under local equilibrium $W$ depends on $x/\sqrt t$, so $\partial W/\partial t=-(x/2t)\,\partial W/\partial x$. Insert this in the diffusion equation and integrate from $x$ to infinity, where the flux vanishes:

$$-\frac1{2t}\int_x^\infty x'\frac{\partial W}{\partial x'}dx'=-D_{\rm eff}\frac{\partial W}{\partial x}.$$

Integration by parts gives $\int_x^\infty x'\,\partial_{x'}W\,dx'=-xW-\int_x^\infty W\,dx'$, so

$$D_{\rm eff}=-\frac{xW+\int_x^\infty W\,dx'}{2t\,\partial W/\partial x}.$$

This is the Boltzmann–Matano analysis. I applied it to numerical solutions of the reaction-diffusion equations, which contain $D_m$, $k_f$ and $K$ but no $D_{\rm eff}$. The surface hydroxyl density $S_s$ was set to $K/4$, where the linear law would be wrong by a factor of two, and $k_ft=10^5$.

At $S/S_s=0.3$, 0.6 and 0.9 the profiles gave $D_{\rm eff}/D_m=0.2308$, 0.3750 and 0.4737. With $k_p=2$ they gave 0.1579, 0.2143 and 0.2432. The formula gives the same numbers to the four digits shown.

**Q:** My spectrometer sees hydroxyl, not total water. May I apply the same analysis to $S$?

**A:** Only approximately, in the dilute regime. Without pairs, the equation for $S$ is

$$\frac12\left(1+\frac{4S}{K}\right)\frac{\partial S}{\partial t}=\frac{\partial}{\partial x}\left(\frac{2D_mS}{K}\frac{\partial S}{\partial x}\right).$$

The factor on the left depends on $S$ and cannot be carried inside the outer derivative without producing another term.

The direction of the error follows from the Matano integral. Changing the variable from $x'$ to $W$, then using $dW=\tfrac12(1+4S/K)dS$, gives at the hydroxyl level $S_*$

$$D_{\rm eff}(S_*)=-\frac{1}{2t\,\partial S/\partial x}\int_0^{S_*}x\,\frac{1+4S/K}{1+4S_*/K}\,dS .$$

An analysis of $S$ alone replaces the fraction by one. The fraction is smaller than one for $S<S_*$, and $\partial S/\partial x$ is negative, so that analysis overestimates $D_{\rm eff}$. The fraction also exceeds $1/(1+4S_*/K)$, so the overestimate is by less than the factor $1+4S_*/K$.

In the simulation with $S_s=K/4$ and no pairs, the hydroxyl analysis at $0.9S_s$ gave $0.6728D_m$ instead of $0.4737D_m$, which is 42% too high. The upper limit on the factor there is 1.9.

**Q:** What does the linear law do to a penetration profile? An ordinary diffusion profile has no edge.

**A:** This one has an edge, within local equilibrium and in initially dry oxide. For $S\ll K/4$ we have $W\approx S/2$. Define

$$D_s=\frac{4D_mS_s}{K},\qquad u=\frac S{S_s},\qquad \eta=\frac{x}{\sqrt{D_st}} .$$

The diffusion equation becomes $\partial_tu=D_s\,\partial_x(u\,\partial_xu)$. With $\partial_tu=-(\eta/2t)u'$ and $\partial_x=(D_st)^{-1/2}d/d\eta$,

$$(uu')'=-\frac\eta2u',\qquad u(0)=1 .$$

Expand the left side to $uu''+u'^2$. At an edge $\eta_f$ where $u$ vanishes with finite slope, the first term drops out, leaving $u'=-\eta_f/2$. The profile meets zero at an angle because the diffusivity vanishes there in proportion to $S$.

To find $\eta_f$, write $u=\eta_f^2U(z)$ with $z=1-\eta/\eta_f$. Both sides scale as $\eta_f^2$, and since $d/d\eta=-\eta_f^{-1}d/dz$,

$$\frac{d}{dz}\left(U\frac{dU}{dz}\right)=\frac{1-z}{2}\frac{dU}{dz}.$$

Insert $U=z/2+az^2+\dots$. The left side is $\tfrac14+3az$ and the right side is $\tfrac14+(a-\tfrac14)z$, to first order in $z$. Hence $a=-\tfrac18$, which supplies starting values for numerical integration from the edge $z=0$ to the surface $z=1$. The condition $u(0)=1$ then gives

$$\eta_f=U(1)^{-1/2}=1.6161,\qquad
A=\int_0^{\eta_f}u\,d\eta=\eta_f^3\int_0^1U\,dz=0.8875 .$$

The front is at $x_f=\eta_f\sqrt{D_st}$, and the water taken up per area is

$$Q=\tfrac12S_sA\sqrt{D_st}.$$

For a constant diffusivity equal to $D_s$, the number replacing $A$ would be $2/\sqrt\pi=1.1284$.

**Q:** Could an experiment distinguish this from the inseparable pairs?

**A:** The steam pressure $p$ does so, at fixed temperature and time. By Henry's law the surface value of $C$ obeys $C_s\propto p$. For independent hydroxyls, $S_s=\sqrt{KC_s}\propto p^{1/2}$ and $D_s\propto S_s\propto p^{1/2}$. Therefore

$$x_f\propto D_s^{1/2}\propto p^{1/4},\qquad Q\propto S_sD_s^{1/2}\propto p^{3/4}.$$

For pairs alone, $D_{\rm eff}$ is constant: depth does not depend on $p$, and uptake is proportional to $p$.

Simulations of the independent case at 760 and 190 Torr, with the example parameters below, gave powers of 0.2492 for the depth at $0.1S_s$ and 0.7515 for uptake. The small departures come from the finite value of $4S_s/K$: the similarity solution with the full $D_{\rm eff}$, which needs no spatial grid, gives the same two powers to the digits shown.

**Q:** Give me a case from silicon processing.

**A:** Take a dry 2000 nm silica film on silicon, exposed to 760 Torr steam at 1273 K for 10 s. I use round, rough values: $S_s=6\times10^{19}$ cm$^{-3}$, $C_s=3\times10^{17}$ cm$^{-3}$ and $D_m=3\times10^{-8}$ cm$^2$/s. Then

$$K=\frac{(6\times10^{19})^2}{3\times10^{17}}=1.2\times10^{22}\ \mathrm{cm^{-3}},\qquad \frac{4S_s}{K}=0.020 .$$

The dilute regime applies. At the surface

$$D_{\rm eff}=3\times10^{-8}\,\frac{0.020}{1.020}=5.9\times10^{-10}\ \mathrm{cm^2/s},$$

while at one tenth of that hydroxyl content it is $6.0\times10^{-11}$ cm$^2$/s. The linear law gives $D_s=6.0\times10^{-10}$ cm$^2$/s, so $\sqrt{D_st}=775$ nm and

$$x_f=1.616\times775\ \mathrm{nm}\approx1250\ \mathrm{nm}.$$

The uptake is

$$Q=\tfrac12(6\times10^{19})(0.8875)(7.75\times10^{-5})=2.06\times10^{15}\ \mathrm{cm^{-2}},$$

with the length in cm. The full simulation gives $2.07\times10^{15}$ cm$^{-2}$. The depth at $0.1S_s$ is 1154 nm from the similarity solution and 1151 nm from the simulation. Here an analysis of hydroxyl alone would overestimate $D_{\rm eff}$ by just 1.1% at $0.9S_s$.

Within local equilibrium, water has not reached the silicon after 10 s. Setting $x_f=L=2000$ nm gives the arrival time

$$t_a=\frac{L^2}{\eta_f^2D_s}=25.5\ \mathrm{s}.$$

**Q:** Once it arrives, does the strong concentration dependence also control oxide growth?

**A:** Not in the steady state of this model. Let the silicon consume water so readily that $C=0$ at $x=L$. The flux $J$ is uniform, so

$$JL=\int_0^{W_s}D_{\rm eff}\,dW=D_m\int_0^{C_s}dC=D_mC_s .$$

The constant $K$ drops out: hydroxyls delay the arrival of water but do not alter its steady flux. Numerical integration of the formula for $D_{\rm eff}$ gives $9.0\times10^9$ cm$^{-1}$s$^{-1}$, equal to $D_mC_s$. For $L=2\times10^{-4}$ cm, $J=4.5\times10^{13}$ cm$^{-2}$s$^{-1}$.

The reaction Si + 2H$_2$O → SiO$_2$ + 2H$_2$ uses two molecules per formula unit. Silica of density 2.2 g/cm$^3$ contains about $2.2\times10^{22}$ units per cm$^3$, so the growth rate is $J/(4.4\times10^{22}\ \mathrm{cm^{-3}})$, or about 37 nm/h at this thickness. A slower interface reaction would reduce it.

**Q:** How close is that to a real furnace?

**A:** Hydroxyl contents of $10^{19}$–$10^{20}$ cm$^{-3}$ and effective diffusivities of $10^{-10}$–$10^{-9}$ cm$^2$/s are the rough range for steam near this temperature. Growth on a film this thick is roughly 70 nm/h, so the chosen product $D_mC_s$ is probably low by about a factor of two; its separate factors are less certain. The dry start is also an assumption that may fail. An initial hydroxyl content of $0.05S_s$ lowers the net uptake in 10 s by 3.4%. A film grown in steam already contains a water profile, and the 25.5 s arrival time does not apply to it.

**Q:** You still owe me a justification of local equilibrium.

**A:** I can give conditions, not a measured rate. When water first enters dry oxide, the back reaction is negligible and the quasi-steady balance is $D_mC''=k_fC$. Its decaying solution is $C_se^{-x/\ell}$ with $\ell=\sqrt{D_m/k_f}$. Molecules outrun equilibrium by this distance, so $\ell$ must be much smaller than $x_f$.

The surface hydroxyls also need time to fill. With $C=C_s$ and $S=S_s-\delta$, linearization of $\partial S/\partial t=2k_f(C_s-S^2/K)$ gives

$$\frac{d\delta}{dt}=-\frac{4k_fS_s}{K}\delta,\qquad \tau=\frac{K}{4k_fS_s}.$$

This time must be much shorter than the exposure.

For a trial rate $k_f=1000$ s$^{-1}$, $\ell=55$ nm and $\tau=0.05$ s; the simulated uptake is 0.998 of that at $k_f=10^5$ s$^{-1}$. For $k_f=10$ s$^{-1}$, $\ell=548$ nm and $\tau=5$ s, and the ratio falls to 0.728 in an oxide 3000 nm thick. In the 2000 nm film, with $C=0$ at the silicon, molecules already cross the oxide within 10 s: the water held falls to about 0.69 of the equilibrium value, and the flux into the silicon is about a quarter of its steady value. The effective diffusivity is then no longer an adequate description of the 10 s exposure.

**Q:** And if the hydroxyls do migrate a little?

**A:** A hydroxyl diffusivity $D_h$ adds a water flux $-\tfrac12D_h\,\partial_xS$. The molecular flux in the dilute regime is $-\tfrac12D_s(S/S_s)\,\partial_xS$. Hydroxyl motion therefore matters first at the foot of the profile, where $S/S_s$ falls to about $D_h/D_s$, and it removes the sharp edge. For $D_h=0.01D_s$ the uptake rises by 0.8%.

Other corrections can be larger. A trial pair constant $k_p=10$, at fixed $K$ and $S_s$, lowers the surface $D_{\rm eff}$ by 16%; uptake does not fall with it, because the pairs also store water. A temperature error of +10 K raises $D_{\rm eff}$ at fixed $S$ by 5.8%, if its activation energy is roughly 0.8 eV. Consumption of bridging oxygen is a mere 0.07% at the surface. Changes of $D_m$ or $K$ with stress or hydroxyl content, and any reaction of the oxide with the hydrogen released at the silicon, are outside the model and have not been sized. The numerical output follows this exchange.

## Computed values

```
Isotherm power of C in S, free hydroxyls: 2.0006
Isotherm power of C in S, fixed pairs: 1.0002
Test case 4 S_s = K; diffusivities in units of D_m
k_pair 0, S/S_s 0.3: simulated 0.2308, formula 0.2308
k_pair 0, S/S_s 0.6: simulated 0.3750, formula 0.3750
k_pair 0, S/S_s 0.9: simulated 0.4737, formula 0.4737
k_pair 2, S/S_s 0.3: simulated 0.1579, formula 0.1579
k_pair 2, S/S_s 0.6: simulated 0.2143, formula 0.2143
k_pair 2, S/S_s 0.9: simulated 0.2432, formula 0.2432
Matano from S alone, S/S_s 0.9, k_pair 0: 0.6728
Similarity front constant: 1.6161
Similarity uptake constant: 0.8875
Uptake constant for constant D: 1.1284
Temperature: 1273 K; steam: 760 Torr
Surface hydroxyl S_s: 6.00e+19 cm^-3
Surface molecular water C_s: 3.00e+17 cm^-3
Molecular diffusivity D_m: 3.00e-08 cm2/s
Equilibrium constant K: 1.200e+22 cm^-3
Ratio 4 S_s/K: 0.0200
D_eff at S = 6.0e+18 cm^-3: 5.988e-11 cm2/s
D_eff at S = 3.0e+19 cm^-3: 2.970e-10 cm2/s
D_eff at S = 6.0e+19 cm^-3: 5.882e-10 cm2/s
Dilute-limit surface diffusivity D_s: 6.000e-10 cm2/s
Exposure: 10 s; film: 2000 nm
Diffusion length sqrt(D_s t): 774.6 nm
Front depth, similarity: 1252 nm
Depth at S = 0.1 S_s, similarity: 1154 nm
Depth at S = 0.1 S_s, simulated: 1151 nm
Water uptake, similarity: 2.062e+15 cm^-2
Water uptake, simulated: 2.071e+15 cm^-2
Arrival time at silicon: 25.5 s
Pressure power of uptake, simulated: 0.7515
Pressure power of depth, simulated: 0.2492
Permeation integral: 9.000e+09 cm^-1 s^-1
Transport-limited oxide growth: 36.7 nm/h
Bias of Matano from S alone at 0.9 S_s: 1.11 %
k_f 1000 s^-1: reach 55 nm, filling time 0.05 s, uptake ratio 0.998
k_f 10 s^-1: reach 548 nm, filling time 5.00 s, uptake ratio 0.728
Initial S = 0.05 S_s, net uptake change: -3.4 %
Hydroxyl diffusivity 0.01 D_s, uptake change: 0.84 %
Trial k_pair 10, surface D_eff change: -16.4 %
Bridging oxygen consumed at surface: 0.068 %
D_eff change for +10 K at 0.8 eV: 5.8 %
```
